# From a fractional fcc band Hessian to the Cartesian inverse-mass tensor: verification in Python

```python
"""
Result under test: for k = B kappa (columns of B: fcc reciprocal vectors),
the fractional band Hessian H (eV) and the Cartesian inverse-mass tensor
W = m0 * M^-1 are related by the congruence
        W = A H A^T / (4 pi^2 C),   C = hbar^2/m0,   A^T B = 2 pi I.
A: direct primitive vectors as columns (nm); kappa: fractional coordinates.
ml, mt: longitudinal and transverse mass in units of m0; alpha: band
non-parabolicity in E(1 + alpha E) = gamma, gamma the parabolic energy.
Lengths are in nm and energies in eV throughout.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation
from scipy.special import expit

C = sc.hbar**2 / sc.m_e / sc.e * 1e18          # eV nm^2
KT = sc.k * 300.0 / sc.e                      # eV
a, ml, mt, alpha = 0.566, 1.6, 0.08, 0.3
noise_size = 1e-6                             # eV, error of each band energy
axis = np.ones(3) / np.sqrt(3)
g = 2 * np.pi / a
L_POINT = np.array([0.5, 0.5, 0.5])


def fcc_direct(lattice):
    return lattice / 2 * (np.ones((3, 3)) - np.eye(3))


def reciprocal(direct):
    return 2 * np.pi * np.linalg.inv(direct).T


def to_cartesian(hessian, direct):
    return direct @ hessian @ direct.T / (4 * np.pi**2 * C)


# 19-point stencil: centre, six axis points, twelve face-diagonal points
OFFSETS = [(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
           for k in (-1, 0, 1) if abs(i) + abs(j) + abs(k) <= 2]
INDEX = {o: n for n, o in enumerate(OFFSETS)}
OFF = np.array(OFFSETS, float)


def hessian_from_values(v, step):
    unit = np.eye(3, dtype=int)

    def at(vec):
        return v[INDEX[tuple(int(x) for x in vec)]]
    h = np.zeros((3, 3))
    for i in range(3):
        h[i, i] = (at(unit[i]) + at(-unit[i]) - 2 * at(0 * unit[i])) / step**2
        for j in range(i):
            p, m = unit[i] + unit[j], unit[i] - unit[j]
            h[i, j] = h[j, i] = (at(p) + at(-p) - at(m) - at(-m)) / (4 * step**2)
    return h


def fd_hessian(energy, centre, step, frame=np.eye(3), noise=0.0):
    return hessian_from_values(energy(centre + step * OFF @ frame.T) + noise, step)


def whitened_pass(hessian, energy, centre, stencil_energy, noise=0.0):
    low = np.linalg.cholesky(hessian)
    frame = np.linalg.inv(low).T
    hy = fd_hessian(energy, centre, np.sqrt(2 * stencil_energy), frame, noise)
    return low @ hy @ low.T


A = fcc_direct(a)
B = reciprocal(A)
U = np.array([[1, 1, 0], [0, 1, 1], [0, 0, 1]], float)
B_skew = B @ U
A_skew = 2 * np.pi * np.linalg.inv(B_skew).T

# --- generally rotated ellipsoid and saddle, in a skewed primitive basis ---
R = Rotation.from_euler("zyx", [37, 21, -52], degrees=True).as_matrix()
for masses in (np.array([0.1, 0.4, 1.5]), np.array([0.1, 0.4, -1.5])):
    def rotated_energy(frac, basis):
        local = (frac @ basis.T) @ R          # components on the principal axes
        return C / 2 * np.sum(local**2 / masses, axis=1)
    known = R @ np.diag(1 / masses) @ R.T
    h_std = fd_hessian(lambda f: rotated_energy(f, B), np.zeros(3), 1e-3)
    h_skew = fd_hessian(lambda f: rotated_energy(f, B_skew), np.zeros(3), 1e-3)
    W_skew = to_cartesian(h_skew, A_skew)
    assert np.allclose(to_cartesian(h_std, A), known, atol=1e-7)
    assert np.allclose(W_skew, known, atol=1e-7)
    assert np.sum(np.linalg.eigvalsh(h_skew) < 0) == np.sum(masses < 0)
    metric_roots = eigh(h_skew, C * B_skew.T @ B_skew, eigvals_only=True)
    assert np.allclose(metric_roots, np.sort(1 / masses), atol=1e-7)
    # misplaced transpose: unseen in the usual basis, exposed in the skewed one
    assert np.allclose(to_cartesian(h_std, A.T), known, atol=1e-7)
    transpose_error = np.max(np.abs(to_cartesian(h_skew, A_skew.T) - known))
    assert transpose_error > 0.5
    if masses[2] > 0:
        triaxial = 1 / np.linalg.eigvalsh(W_skew)[::-1]
        triaxial_transpose_error = transpose_error


# --- the [111] valley ---
def valley_energy(frac, nonpar=0.0):
    k = (frac - L_POINT) @ B.T
    gamma = C / 2 * ((k @ axis)**2 / ml + np.sum(np.cross(k, axis)**2, axis=-1) / mt)
    return 2 * gamma / (1 + np.sqrt(1 + 4 * nonpar * gamma))


def kane(frac):
    return valley_energy(frac, alpha)


H = fd_hessian(valley_energy, L_POINT, 1e-3)
W = to_cartesian(H, A)
c, d = H[0, 0], H[0, 1]
assert np.isclose(c, C * g**2 * (3 / mt + (1 / ml - 1 / mt) / 3), rtol=1e-8)
assert np.isclose(d, C * g**2 * (-1 / mt + (1 / ml - 1 / mt) / 3), rtol=1e-8)
roots = np.linalg.eigvalsh(W)
assert np.allclose(roots, [1 / ml, 1 / mt, 1 / mt], atol=1e-7)
fractional_roots = np.linalg.eigvalsh(H)
naive = C * g**2 / fractional_roots
assert np.allclose(naive, [ml, mt / 4, mt / 4], rtol=1e-6)

# determinant rule against a direct count of fractional mesh points
E_count, n_mesh = 0.05, 120
half = np.sqrt(2 * E_count * np.diag(np.linalg.inv(H)))
mid = (np.arange(n_mesh) + 0.5) / n_mesh * 2 - 1
mesh = np.stack(np.meshgrid(*(half[i] * mid for i in range(3)), indexing="ij"),
                axis=-1).reshape(-1, 3)
counted = np.mean(valley_energy(mesh + L_POINT) < E_count) * np.prod(2 * half)
dos_mass = np.linalg.det(W)**(-1 / 3)
from_det = (4 * np.pi / 3 * (2 * E_count * dos_mass / C)**1.5
            / abs(np.linalg.det(B)))
assert np.isclose(counted, from_det, rtol=0.01)    # mesh error at the surface
del mesh

# --- truncation error, energy noise, best step ---
trunc_coeff = -alpha * c * (c / 2 + 4 * d)         # eV per step^2


def long_root(h):
    return axis @ h @ axis


true_long = C * g**2 / ml
h_test = 1e-3
actual = long_root(fd_hessian(kane, L_POINT, h_test)) - true_long
assert np.isclose(actual, trunc_coeff * h_test**2, rtol=0.01)
noise_weight = sum(abs(long_root(hessian_from_values(e, 1.0))) for e in np.eye(19))
assert np.isclose(noise_weight, 6.0)
rng = np.random.default_rng(4)
for direction in rng.normal(size=(200, 3)):
    u = direction / np.linalg.norm(direction)
    w_u = sum(abs(u @ hessian_from_values(e, 1.0) @ u) for e in np.eye(19))
    assert w_u <= 6.0 + 1e-12
best_step = (6 * noise_size / abs(trunc_coeff))**0.25
one_pass_bound = 2 * np.sqrt(6 * noise_size * abs(trunc_coeff)) / true_long


def worst_error(log_h):
    h = np.exp(log_h)
    return (abs(long_root(fd_hessian(kane, L_POINT, h)) - true_long)
            + noise_weight * noise_size / h**2)


scan = minimize_scalar(worst_error, bounds=(np.log(1e-3), np.log(1e-2)),
                       method="bounded", options={"xatol": 1e-6})
assert np.isclose(np.exp(scan.x), best_step, rtol=0.02)
assert np.isclose(scan.fun / true_long, one_pass_bound, rtol=0.02)
step_masses = [(h, 1 / np.linalg.eigvalsh(
    to_cartesian(fd_hessian(kane, L_POINT, h), A))[0]) for h in (0.01, 0.004, 0.001)]

# --- whitened differences ---
E_s = np.sqrt(3 * noise_size / alpha)
white_bound = 2 * np.sqrt(3 * alpha * noise_size)
exact_roots = np.array([1 / ml, 1 / mt, 1 / mt])
clean = fd_hessian(kane, L_POINT, best_step)
for _ in range(2):
    clean = whitened_pass(clean, kane, L_POINT, E_s)
clean_masses = 1 / np.linalg.eigvalsh(to_cartesian(clean, A))
assert np.allclose((clean_masses * exact_roots - 1) / (alpha * E_s), 1, atol=0.03)
one_pass_worst = white_worst = 0.0
for _ in range(300):
    signs = noise_size * rng.choice([-1.0, 1.0], size=(3, 19))
    est = fd_hessian(kane, L_POINT, best_step, noise=signs[0])
    err = abs(np.linalg.eigvalsh(to_cartesian(est, A))[0] * ml - 1)
    one_pass_worst = max(one_pass_worst, err)
    for s in signs[1:]:
        est = whitened_pass(est, kane, L_POINT, E_s, s)
    err = np.max(np.abs(np.linalg.eigvalsh(to_cartesian(est, A)) / exact_roots - 1))
    white_worst = max(white_worst, err)
assert white_worst < white_bound
assert one_pass_worst > 20 * white_worst

# --- plane-wave band: fractional differences against a sum over states ---
form_factor = {3: -3.0, 8: 0.2, 11: 0.8}           # eV, round model values
ints = np.array([(i, j, k) for i in range(-6, 7) for j in range(-6, 7)
                 for k in range(-6, 7)])
G = ints @ B.T
G = G[np.sum((G + B @ L_POINT)**2, axis=1) < 16 * g**2]
dG = np.rint((G[:, None] - G[None]) / g).astype(int)
norm2 = np.sum(dG**2, axis=2)
V = sum(v * (norm2 == s) for s, v in form_factor.items())
V = V * np.cos(np.pi / 4 * np.sum(dG, axis=2))


def hamiltonian(k):
    return np.diag(C / 2 * np.sum((G + k)**2, axis=1)) + V


def band_in_skew_basis(frac):
    return np.array([np.linalg.eigvalsh(hamiltonian(B_skew @ f))[4] for f in frac])


pw_results, pw_gradients, pw_difference = [], [], 0.0
for point in (L_POINT, np.array([0.45, 0.40, 0.48])):
    k0 = B @ point
    levels, states = np.linalg.eigh(hamiltonian(k0))
    assert min(levels[4] - levels[3], levels[5] - levels[4]) > 0.1
    P = states.T @ ((G + k0) * states[:, 4:5])
    pw_gradients.append(C * np.linalg.norm(P[4]))
    others = np.arange(len(levels)) != 4
    W_sum = np.eye(3) + 2 * C * (P[others].T / (levels[4] - levels[others])) @ P[others]
    H_pw = fd_hessian(band_in_skew_basis, np.linalg.solve(U, point), 1e-4)
    W_pw = to_cartesian(H_pw, A_skew)
    pw_difference = max(pw_difference, np.max(np.abs(W_pw - W_sum)))
    pw_results.append((W_pw, W_sum))
assert pw_difference < 4e-3                        # step and rounding error
assert pw_gradients[0] < 1e-8 and pw_gradients[1] > 0.01
pw_l = [axis @ w @ axis for w in pw_results[0]]
pw_t = [(np.trace(w) - x) / 2 for w, x in zip(pw_results[0], pw_l)]


# --- sizes of neglected effects in a channel at 300 K ---
def density(fermi, mass, valleys, edge=0.0, power=0.5):
    pref = valleys * (2 * mass / C)**1.5 / (2 * np.pi**2)
    return pref * quad(lambda e: e**power * expit((fermi - edge - e) / KT),
                       0, 2.0, points=[0.05, 0.2], limit=200)[0]


n_cm3 = 1e19
fermi = brentq(lambda f: density(f, dos_mass, 4) - n_cm3 * 1e-21, -0.5, 0.5)
mean_E = density(fermi, dos_mass, 4, power=1.5) / density(fermi, dos_mass, 4)
gamma_mass, gamma_edge = 0.04, 0.14
gamma_ratio = density(fermi, gamma_mass, 1, gamma_edge) / density(fermi, dos_mass, 4)


def kane_k(k):
    gam = C * k**2 / (2 * mt)
    return 2 * gam / (1 + np.sqrt(1 + 4 * alpha * gam))


k_try, dk = 0.3, 1e-4
slope = (kane_k(k_try + dk) - kane_k(k_try - dk)) / (2 * dk)
assert np.isclose(C * k_try / slope, mt * (1 + 2 * alpha * kane_k(k_try)), rtol=1e-6)

width = 7.0
E_conf = C * np.pi**2 * W[2, 2] / (2 * width**2)
n_z = 400
dz = width / n_z
lap = (2 * np.eye(n_z - 1) - np.eye(n_z - 1, k=1) - np.eye(n_z - 1, k=-1)) / dz**2
assert np.isclose(np.linalg.eigvalsh(C * W[2, 2] / 2 * lap)[0], E_conf, rtol=1e-4)

expansion, warming = 6e-6, 300.0
W_warm = to_cartesian(H, fcc_direct(a * (1 + expansion * warming)))
mass_shift = np.trace(W) / np.trace(W_warm) - 1

gap, field = 0.7, 0.3                              # eV, MV/cm
F = field * 0.1                                    # V/nm
wkb = 4 * np.sqrt(2 * mt / C) * gap**1.5 / (3 * F)
wkb_num = 2 * quad(lambda z: np.sqrt(2 * mt / C * max(gap - F * z, 0)), 0, gap / F)[0]
assert np.isclose(wkb, wkb_num, rtol=1e-6)

print(f"lattice constant a = {a} nm; 2pi/a = {g:.4f} 1/nm")
print(f"input masses: ml = {ml} m0, mt = {mt} m0; alpha = {alpha} 1/eV")
print(f"C = hbar^2/m0 = {C:.6f} eV nm^2; C(2pi/a)^2 = {C*g**2:.4f} eV")
print(f"fractional Hessian: diagonal {c:.3f} eV, off-diagonal {d:.3f} eV")
print("eigenvalues of fractional Hessian (eV):", np.round(fractional_roots, 3))
print(f"Cartesian W: diagonal {W[0,0]:.5f}, off-diagonal {W[0,1]:.5f} (1/m0)")
print("principal masses from W (m0):", np.round(1 / roots, 5))
print(f"same masses (1e-31 kg): ml {sc.m_e*1e31/roots[0]:.3f}, "
      f"mt {sc.m_e*1e31/roots[2]:.4f}")
print("naive masses from fractional eigenvalues (m0):", np.round(naive, 5))
print(f"density-of-states mass per valley = {dos_mass:.4f} m0")
print(f"zone fraction below {E_count} eV: count {counted:.4e}, determinant {from_det:.4e}")
print("rotated test, angles z,y,x = 37, 21, -52 degrees")
print("rotated test masses recovered in skewed basis (m0):", np.round(triaxial, 5))
print(f"largest W error from misplaced transpose there = "
      f"{triaxial_transpose_error:.3f} 1/m0")
print(f"truncation coefficient of longitudinal eigenvalue = {trunc_coeff:.0f} eV")
for h, mass in step_masses:
    print(f"one pass, step {h}, no noise: ml = {mass:.4f} m0")
print(f"energy error = {noise_size*1e6:.1f} microeV; best one-pass step = {best_step:.5f}")
print(f"one-pass worst-case error of 1/ml = {100*one_pass_bound:.2f} %")
print(f"whitened stencil energy = {E_s*1e3:.3f} meV")
print(f"whitened worst-case error of any 1/m = {100*white_bound:.3f} %")
print(f"largest error in 300 noisy runs: one pass {100*one_pass_worst:.2f} %, "
      f"whitened {100*white_worst:.3f} %")
print("whitened masses without noise (m0):", np.round(clean_masses, 5))
print(f"plane-wave model: {len(G)} waves; form factors (eV) {form_factor}")
print(f"plane-wave 1/ml at L (1/m0): differences {pw_l[0]:.4f}, sum {pw_l[1]:.4f}")
print(f"plane-wave 1/mt at L (1/m0): differences {pw_t[0]:.4f}, sum {pw_t[1]:.4f}")
print(f"gradient at second point (0.45, 0.40, 0.48) = {pw_gradients[1]:.4f} eV nm")
print(f"largest W difference at the two points = {pw_difference:.1e} 1/m0")
print(f"300 K: kT = {KT*1e3:.2f} meV; density = {n_cm3:.0e} 1/cm^3 in 4 valleys")
print(f"Fermi energy above L edge = {fermi*1e3:.2f} meV; mean energy = {mean_E*1e3:.2f} meV")
print(f"mass increase 2 alpha E at mean energy = {200*alpha*mean_E:.2f} %")
print(f"well width {width} nm: confinement energy = {E_conf*1e3:.2f} meV")
print(f"mass increase 2 alpha E at confinement energy = {200*alpha*E_conf:.2f} %")
print(f"expansion {expansion:.0e} 1/K over {warming:.0f} K at fixed H: "
      f"mass change {100*mass_shift:.3f} %")
print(f"Gamma valley: mass {gamma_mass} m0, edge {gamma_edge} eV above L")
print(f"Gamma-to-L electron ratio = {gamma_ratio:.2e}")
print(f"tunnelling: gap {gap} eV, field {field} MV/cm, mass {mt} m0")
print(f"one-band parabolic tunnelling exponent = {wkb:.2f}; factor exp(-exponent) = {np.exp(-wkb):.1e}")
print("finished without a failed check")
```

Printed output:

```
lattice constant a = 0.566 nm; 2pi/a = 11.1010 1/nm
input masses: ml = 1.6 m0, mt = 0.08 m0; alpha = 0.3 1/eV
C = hbar^2/m0 = 0.076200 eV nm^2; C(2pi/a)^2 = 9.3903 eV
fractional Hessian: diagonal 314.967 eV, off-diagonal -154.549 eV
eigenvalues of fractional Hessian (eV): [  5.869 469.515 469.515]
Cartesian W: diagonal 8.54167, off-diagonal -3.95833 (1/m0)
principal masses from W (m0): [1.6  0.08 0.08]
same masses (1e-31 kg): ml 14.575, mt 0.7288
naive masses from fractional eigenvalues (m0): [1.6  0.02 0.02]
density-of-states mass per valley = 0.2172 m0
zone fraction below 0.05 eV: count 1.1655e-04, determinant 1.1646e-04
rotated test, angles z,y,x = 37, 21, -52 degrees
rotated test masses recovered in skewed basis (m0): [0.1 0.4 1.5]
largest W error from misplaced transpose there = 21.749 1/m0
truncation coefficient of longitudinal eigenvalue = 43533 eV
one pass, step 0.01, no noise: ml = 0.9331 m0
one pass, step 0.004, no noise: ml = 1.4312 m0
one pass, step 0.001, no noise: ml = 1.5882 m0
energy error = 1.0 microeV; best one-pass step = 0.00343
one-pass worst-case error of 1/ml = 17.42 %
whitened stencil energy = 3.162 meV
whitened worst-case error of any 1/m = 0.190 %
largest error in 300 noisy runs: one pass 14.96 %, whitened 0.167 %
whitened masses without noise (m0): [1.60152 0.08008 0.08008]
plane-wave model: 70 waves; form factors (eV) {3: -3.0, 8: 0.2, 11: 0.8}
plane-wave 1/ml at L (1/m0): differences 0.7029, sum 0.7029
plane-wave 1/mt at L (1/m0): differences 11.0289, sum 11.0289
gradient at second point (0.45, 0.40, 0.48) = 0.6385 eV nm
largest W difference at the two points = 8.0e-05 1/m0
300 K: kT = 25.85 meV; density = 1e+19 1/cm^3 in 4 valleys
Fermi energy above L edge = 8.47 meV; mean energy = 45.41 meV
mass increase 2 alpha E at mean energy = 2.72 %
well width 7.0 nm: confinement energy = 65.55 meV
mass increase 2 alpha E at confinement energy = 3.93 %
expansion 6e-06 1/K over 300 K at fixed H: mass change -0.359 %
Gamma valley: mass 0.04 m0, edge 0.14 eV above L
Gamma-to-L electron ratio = 1.24e-04
tunnelling: gap 0.7 eV, field 0.3 MV/cm, mass 0.08 m0
one-band parabolic tunnelling exponent = 37.72; factor exp(-exponent) = 4.2e-17
finished without a failed check
```
